# Why capture need not mean charge transfer from Ar+ to O2: verification in Python

```python
"""Why capture of Ar+ by O2 need not lead to exothermic charge transfer.

Result under test: k = k_L * P, with k_L = 2 pi sqrt(alpha/mu) in atomic units.
P, the transfer probability per capture, is not fixed by the energy release Q:
with one product electronic state, an undistorted O2 bond and entrance and
product curves that shift relative to each other by no more than sweep_eV
(a larger shift can bring well-overlapping levels into resonance), slow nuclei can
reach only near-resonant O2+ levels, whose overlap with O2(v=0) is tiny.
alpha: polarizability of O2; mu: reduced mass of Ar+ and O2; Q: energy release
from O2(v=0) to O2+(v=0); overlap: <O2+ level v | O2 level 0>.
Molecular inputs are rough; close-range parameters are round model choices.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import gammaincc

EV = const.physical_constants["Hartree energy in eV"][0]
ANG = const.physical_constants["Bohr radius"][0] * 1e10
AMU = const.atomic_mass / const.m_e
TIME = const.physical_constants["atomic unit of time"][0]
RATE = (ANG * 1e-8) ** 3 / TIME          # atomic unit of rate in cm3/s


def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---------------- inputs ----------------
temperature = 300.0
alpha_A3 = 1.6
release_eV = 3.7
measured_rate = 5e-11
mass_Ar, mass_O = 40.0, 16.0
mu = mass_Ar * 2 * mass_O / (mass_Ar + 2 * mass_O) * AMU
mu_bond = mass_O / 2 * AMU
alpha = alpha_A3 / ANG**3
kT_eV = const.k * temperature / const.e
neutral = dict(depth=5.2, quantum=0.20, length=1.2)   # eV, eV, angstrom
ion = dict(depth=6.8, quantum=0.24, length=1.1)
contact_eV, decay_per_A = 0.5, 2.0
coupling_eV, sweep_eV, slope_eV_A = 0.1, 0.5, 1.0

# ---------------- capture: trajectories against the formula ----------------
k_capture = 2 * np.pi * np.sqrt(alpha / mu)


def is_captured(b, energy):
    start = 150.0
    speed = np.sqrt(2 * energy / mu)

    def motion(t, y):
        r2 = y[0]**2 + y[1]**2
        pull = -2 * alpha / (mu * r2**3)
        return [y[2], y[3], pull * y[0], pull * y[1]]

    def inside(t, y):
        return np.hypot(y[0], y[1]) - 3.0

    def escaped(t, y):
        return np.hypot(y[0], y[1]) - 1.1 * start
    inside.terminal = escaped.terminal = True
    run = solve_ivp(motion, (0, 10 * start / speed), [start, b, -speed, 0.0],
                    method="DOP853", rtol=1e-9, atol=1e-12,
                    events=[inside, escaped])
    return len(run.t_events[0]) > 0


trajectory_rates = []
for energy_eV in (0.02, 0.10):
    energy = energy_eV / EV
    low, high = 4.0, 25.0
    for _ in range(15):
        middle = (low + high) / 2
        if is_captured(middle, energy):
            low = middle
        else:
            high = middle
    rate = np.pi * ((low + high) / 2)**2 * np.sqrt(2 * energy / mu)
    trajectory_rates.append(rate)
    assert abs(rate / k_capture - 1) < 3e-3

# ---------------- vibrational levels and overlaps ----------------
r_A = np.linspace(0.75, 2.6, 300)
r = r_A / ANG
dr = r[1] - r[0]
index = np.arange(len(r))
offset = index[:, None] - index[None, :]
safe = np.where(offset == 0, 1, offset)
kinetic = np.where(offset == 0, np.pi**2 / 3, 2.0 / safe**2)
kinetic = kinetic * (-1.0)**np.abs(offset) / (2 * mu_bond * dr**2)


def morse_range(p):
    return p["quantum"] / EV * np.sqrt(mu_bond / (2 * p["depth"] / EV))


def morse_curve(p):
    x = r - p["length"] / ANG
    return p["depth"] / EV * (1 - np.exp(-morse_range(p) * x))**2


def morse_level(p, v):
    w, d = p["quantum"], p["depth"]
    return w * (v + 0.5) - w**2 * (v + 0.5)**2 / (4 * d)


e_neutral, s_neutral = np.linalg.eigh(kinetic + np.diag(morse_curve(neutral)))
e_ion, s_ion = np.linalg.eigh(kinetic + np.diag(morse_curve(ion)))
n_levels = 30
v_all = np.arange(n_levels)
assert np.allclose(e_ion[:n_levels] * EV, morse_level(ion, v_all), atol=1e-5)
ground = s_neutral[:, 0]
overlap = s_ion[:, :n_levels].T @ ground
fc = overlap**2
level_eV = (e_ion[:n_levels] - e_ion[0]) * EV
v_res = int(np.argmin(abs(level_eV - release_eV)))

mp.mp.dps = 30


def analytic_state(p, v):
    beta = mp.mpf(float(morse_range(p)))
    lam = mp.sqrt(2 * mu_bond * p["depth"] / EV) / beta
    values = []
    for x in r:
        z = 2 * lam * mp.exp(-beta * (mp.mpf(float(x)) - p["length"] / ANG))
        values.append(z**(lam - v - 0.5) * mp.exp(-z / 2)
                      * mp.laguerre(v, 2 * lam - 2 * v - 1, z))
    norm = mp.sqrt(mp.fsum(f * f for f in values))
    return [f / norm for f in values]


ground_mp = analytic_state(neutral, 0)
for v in (2, v_res):
    state_mp = analytic_state(ion, v)
    exact = abs(float(mp.fsum(a * b for a, b in zip(state_mp, ground_mp))))
    assert abs(abs(overlap[v]) - exact) < 1e-3 * exact + 1e-12

vertical_gap = ((morse_curve(neutral) - morse_curve(ion)
                 + e_ion[0] - e_neutral[0]) * EV + release_eV)
zone = (r_A > 0.9) & (r_A < 2.5)
assert vertical_gap[zone].min() > 1.0
tilted = np.exp(2.0 * (r_A - neutral["length"])) * ground
fc_tilted = float(s_ion[:, v_res] @ tilted)**2

# ---------------- electron transfer during one close visit ----------------
speed = np.sqrt(2 * contact_eV / EV / mu)
pulse = 1 / (decay_per_A * ANG * speed)


def transfer(levels_eV, overlaps, releases_eV, v0_eV, shift_eV, dt=2.0):
    """Propagate entrance plus all product levels; return P per release."""
    releases = np.atleast_1d(releases_eV)
    exit_energy = (np.asarray(levels_eV)[None, :] - releases[:, None]) / EV
    norm = np.linalg.norm(overlaps)
    unit = np.asarray(overlaps) / norm
    half_exit = np.exp(-0.5j * exit_energy * dt)
    entrance = np.ones(len(releases), complex)
    products = np.zeros(exit_energy.shape, complex)
    times = np.arange(-16 * pulse, 16 * pulse, dt) + dt / 2
    envelope = 1 / np.cosh(times / pulse)
    half_in = np.exp(0.5j * shift_eV / EV * envelope**2 * dt)
    angle = v0_eV / EV * norm * envelope * dt
    cosines, sines = np.cos(angle), np.sin(angle)
    for ph, c, s in zip(half_in, cosines, sines):
        entrance = entrance * ph
        products *= half_exit
        bright = products @ unit
        change = (c - 1) * bright - 1j * s * entrance
        entrance = (c * entrance - 1j * s * bright) * ph
        products += change[:, None] * unit
        products *= half_exit
    return np.sum(abs(products)**2, axis=1)


gap_test, v_test = 0.02, 0.01
numeric = transfer([gap_test], [1.0], 0.0, v_test, 0.0)[0]
formula = (np.sin(np.pi * v_test / EV * pulse)
           / np.cosh(np.pi * gap_test / EV * pulse / 2))**2
assert abs(numeric - formula) < 1e-3

window = np.linspace(-0.11, 0.11, 12)
releases = np.concatenate([0.9 + window, release_eV + window])
p_all = transfer(level_eV, overlap, releases, coupling_eV, sweep_eV)
p_control, p_actual = p_all[:12].mean(), p_all[12:].mean()
p_strong = transfer(level_eV, overlap, release_eV + window,
                    0.5, sweep_eV).max()
fraction = measured_rate / (k_capture * RATE)
assert p_control > 0.1
assert p_actual < fraction / 100 and p_strong < fraction / 100

# ---------------- coupling that the observed fraction would need ----------
p_jump = (1 - np.sqrt(1 - 2 * fraction)) / 2
slope = slope_eV_A / EV * ANG
needed_H = np.sqrt(-np.log(1 - p_jump) * speed * slope / (2 * np.pi)) * EV
needed_fc = (needed_H / coupling_eV)**2
v_needed = int(np.max(np.where(fc >= needed_fc)[0]))
needed_shift = release_eV - level_eV[v_needed]

# scaled units: unit sweep rate, crossings at -t0 and +t0, averaged phase
h_scaled = np.sqrt(-np.log(1 - p_jump) / (2 * np.pi))
t0 = np.sqrt(400 + 2 * np.pi * np.arange(8) / 8)


def two_crossings(t, y):
    a, b = y[:8], y[8:]
    return np.concatenate([-1j * h_scaled * b,
                           -1j * (h_scaled * a + (abs(t) - t0) * b)])


state = np.concatenate([np.ones(8), np.zeros(8)]).astype(complex)
for span in ((-60, 0), (0, 60)):
    state = solve_ivp(two_crossings, span, state, method="DOP853",
                      rtol=1e-8, atol=1e-10).y[:, -1]
p_two = np.mean(abs(state[8:])**2)
assert abs(p_two - fraction) < 3e-3

# ---------------- neglected effects ----------------
mean_energy = 1.5 * kT_eV / EV
b_capture = (2 * alpha / mean_energy)**0.25
r_barrier = b_capture / np.sqrt(2)
polar_change = 0.1 / ANG**3 / (2 * r_barrier**4) * EV
quadrupole = -0.1 / ANG**2
nodes, weights = np.polynomial.legendre.leggauss(24)
distance = np.linspace(3, 100, 8000)
b_squared = []
for cosine in nodes:
    potential = (quadrupole * (3 * cosine**2 - 1) / 2 / distance**3
                 - alpha / (2 * distance**4))
    b_squared.append(max(0, np.min(distance**2
                                   * (1 - potential / mean_energy))))
quadrupole_ratio = np.dot(weights, b_squared) / 2 / b_capture**2
excited_gap, spin_orbit = 0.3, 0.18
# translation plus two rotations: five quadratic degrees of freedom
open_ground = gammaincc(2.5, excited_gap / kT_eV)
open_spin = gammaincc(2.5, (excited_gap - spin_orbit) / kT_eV) / 3
hot_oxygen = np.exp(-(e_neutral[1] - e_neutral[0]) * EV / kT_eV)
polar_3A = alpha / (2 * (3 / ANG)**4) * EV
partial_waves = b_capture * np.sqrt(2 * mu * mean_energy)

# ---------------- plasma example ----------------
pressure_O2, pressure_all = 0.01, 0.02
torr = const.atm / 760
density = pressure_O2 * torr / (const.k * temperature) * 1e-6
path_cm, drift_cm_s = 2.0, 1e5
dwell = path_cm / drift_cm_s
converted = 1 - np.exp(-density * measured_rate * dwell)
converted_capture = 1 - np.exp(-density * k_capture * RATE * dwell)
drift_energy = 0.5 * mu * const.m_e * (drift_cm_s / 100)**2 / const.e
third_body = density * pressure_all / pressure_O2 * k_capture * RATE * 1e-9

# ---------------- output ----------------
show("Gas temperature", temperature, "K")
show("O2 polarizability, rough input", alpha_A3, "angstrom^3")
show("Energy release, rough input", release_eV, "eV")
show("Measured rate, rough input", measured_rate, "cm3/s")
for name, p in (("O2", neutral), ("O2+", ion)):
    print(f"{name} Morse depth, quantum, length (rough): {p['depth']} eV,"
          f" {p['quantum']} eV, {p['length']} angstrom")
show("Capture rate, formula", k_capture * RATE, "cm3/s")
show("Capture rate, formula", k_capture, "atomic units", ".4f")
show("Capture rate, trajectories at 0.02 eV", trajectory_rates[0] * RATE, "cm3/s")
show("Capture rate, trajectories at 0.10 eV", trajectory_rates[1] * RATE, "cm3/s")
show("Measured rate / capture rate", fraction, "", ".3f")
show("Capture impact parameter at 3kT/2", b_capture * ANG, "angstrom")
show("Barrier radius at 3kT/2", r_barrier * ANG, "angstrom")
show("Gap change there for 0.1 angstrom^3 mismatch", polar_change, "eV")
print("Franck-Condon factors v=0..5:", " ".join(f"{x:.3f}" for x in fc[:6]))
show("Nearest resonant O2+ level v", v_res, "", "d")
show("Its energy above O2+(v=0)", level_eV[v_res], "eV")
show("Its Franck-Condon factor", fc[v_res], "", ".1e")
show("Same, coupling varying as exp(2 r/angstrom)", fc_tilted, "", ".1e")
show("Vertical gap at the O2 bond length",
     np.interp(neutral["length"], r_A, vertical_gap), "eV")
show("Smallest vertical gap, bond 0.9-2.5 angstrom", vertical_gap[zone].min(), "eV")
print(f"Model contact energy, decay: {contact_eV} eV, {decay_per_A} per angstrom")
print(f"Model coupling, sweep, slope: {coupling_eV} eV, {sweep_eV} eV,"
      f" {slope_eV_A} eV/angstrom")
show("Pulse time T", pulse * TIME * 1e15, "fs")
show("Gap at which sech^2 factor is 0.01", 2 * np.arccosh(10) / np.pi / pulse * EV, "eV")
exponent = np.pi * release_eV / EV * pulse / 2
show("log10 of sech^2 factor at full release",
     2 * (np.log(2) - exponent) / np.log(10), "", ".0f")
print(f"Two-level test P, numeric and formula: {numeric:.4f}, {formula:.4f}")
show("Mean P, release near 0.9 eV", p_control, "", ".3f")
show("Mean P, release near 3.7 eV, set by pulse cutoff", p_actual, "", ".1e")
show("Largest P near 3.7 eV with 0.5 eV coupling, set by pulse cutoff", p_strong, "", ".1e")
show("Single-crossing p for measured fraction", p_jump, "", ".4f")
show("Two-crossing P, propagated", p_two, "", ".4f")
show("Vibronic coupling needed", needed_H, "eV")
show("Franck-Condon factor needed", needed_fc, "", ".2g")
show("Highest level with that factor, v", v_needed, "", "d")
show("Relative shift needed to reach it", needed_shift, "eV")
show("Frozen-quadrupole capture / Langevin", quadrupole_ratio, "", ".3f")
show("Excited O2+ threshold, rough input", excited_gap, "eV")
show("Captures with energy to open it", open_ground, "", ".1e")
show("Same via Ar+ J=1/2, one third of ions", open_spin, "", ".2g")
show("O2(v=1)/O2(v=0) population", hot_oxygen, "", ".1e")
show("Polarization energy at 3 angstrom", polar_3A, "eV")
show("Partial waves captured at 3kT/2", partial_waves, "", ".0f")
print(f"O2 and total pressure: {pressure_O2} Torr, {pressure_all} Torr")
show("O2 density", density, "cm^-3")
print(f"Ion path and speed: {path_cm} cm, {drift_cm_s:.0e} cm/s")
show("Ion dwell time", dwell * 1e6, "microseconds")
show("Ar+ converted, measured rate", converted, "", ".3f")
show("Ar+ converted, capture rate", converted_capture, "", ".3f")
show("Relative energy at that drift speed, target at rest", drift_energy, "eV")
show("Mean thermal relative energy 3kT/2", 1.5 * kT_eV, "eV")
show("Third-body captures in 1 ns complex life", third_body, "", ".1e")
print("no test failed")
```

Printed output:

```
Gas temperature: 300 K
O2 polarizability, rough input: 1.6 angstrom^3
Energy release, rough input: 3.7 eV
Measured rate, rough input: 5e-11 cm3/s
O2 Morse depth, quantum, length (rough): 5.2 eV, 0.2 eV, 1.2 angstrom
O2+ Morse depth, quantum, length (rough): 6.8 eV, 0.24 eV, 1.1 angstrom
Capture rate, formula: 7.03e-10 cm3/s
Capture rate, formula: 0.1147 atomic units
Capture rate, trajectories at 0.02 eV: 7.03e-10 cm3/s
Capture rate, trajectories at 0.10 eV: 7.03e-10 cm3/s
Measured rate / capture rate: 0.071
Capture impact parameter at 3kT/2: 5.87 angstrom
Barrier radius at 3kT/2: 4.15 angstrom
Gap change there for 0.1 angstrom^3 mismatch: 0.00242 eV
Franck-Condon factors v=0..5: 0.123 0.309 0.320 0.178 0.057 0.011
Nearest resonant O2+ level v: 19
Its energy above O2+(v=0): 3.76 eV
Its Franck-Condon factor: 1.3e-24
Same, coupling varying as exp(2 r/angstrom): 1.5e-23
Vertical gap at the O2 bond length: 3.3 eV
Smallest vertical gap, bond 0.9-2.5 angstrom: 2 eV
Model contact energy, decay: 0.5 eV, 2.0 per angstrom
Model coupling, sweep, slope: 0.1 eV, 0.5 eV, 1.0 eV/angstrom
Pulse time T: 21.5 fs
Gap at which sech^2 factor is 0.01: 0.0584 eV
log10 of sech^2 factor at full release: -164
Two-level test P, numeric and formula: 0.2953, 0.2953
Mean P, release near 0.9 eV: 0.623
Mean P, release near 3.7 eV, set by pulse cutoff: 9.6e-17
Largest P near 3.7 eV with 0.5 eV coupling, set by pulse cutoff: 3.0e-15
Single-crossing p for measured fraction: 0.0369
Two-crossing P, propagated: 0.0712
Vibronic coupling needed: 0.00959 eV
Franck-Condon factor needed: 0.0092
Highest level with that factor, v: 5
Relative shift needed to reach it: 2.56 eV
Frozen-quadrupole capture / Langevin: 0.998
Excited O2+ threshold, rough input: 0.3 eV
Captures with energy to open it: 3.1e-04
Same via Ar+ J=1/2, one third of ions: 0.033
O2(v=1)/O2(v=0) population: 5.1e-04
Polarization energy at 3 angstrom: 0.142 eV
Partial waves captured at 3kT/2: 107
O2 and total pressure: 0.01 Torr, 0.02 Torr
O2 density: 3.22e+14 cm^-3
Ion path and speed: 2.0 cm, 1e+05 cm/s
Ion dwell time: 20 microseconds
Ar+ converted, measured rate: 0.275
Ar+ converted, capture rate: 0.989
Relative energy at that drift speed, target at rest: 0.0921 eV
Mean thermal relative energy 3kT/2: 0.0388 eV
Third-body captures in 1 ns complex life: 4.5e-04
no test failed
```
